# Bounding spectral weight from imaginary-time data by linear programming: verification in Python

```python
# Result under test: for a nonnegative spectral measure mu of total weight 1,
# G(tau_j) = integral exp(-tau_j*omega) dmu, with |G(tau_j)-data_j| <= eta_j,
# a polynomial P(x) = y_0 + sum_j y_j x^j, x = exp(-STEP*omega), that is at least
# the indicator of a window for all omega >= 0 proves
#     weight in window <= y_0 + sum_j (y_j*data_j + eta_j*|y_j|).
# A lower bound is one minus the upper bound for the complement of the window.
# Linear programming supplies P and an allowed spectrum that nearly attains it.
# Energies are in an arbitrary unit E, imaginary times in 1/E.
from fractions import Fraction
from math import comb, lcm
import numpy as np
from numpy.polynomial.polynomial import polyval
from scipy.integrate import quad
from scipy.optimize import linprog
from scipy.special import iv
from scipy.stats import norm

STEP, N = 0.3, 20
PEAK, PEAK_WEIGHT = 1.0, 0.6
CENTRE, RADIUS = 4.0, 1.5
SIGMA, CORRELATION_TIME, ALPHA = 1e-4, 1.0, 0.01
tau = STEP * np.arange(1, N + 1)


def continuum_average(function, low=0.0, high=20.0):
    """Integral of function times the normalized semicircle over [low, high]."""
    ends = np.arcsin(np.clip((np.array([low, high]) - CENTRE) / RADIUS, -1, 1))
    return quad(lambda t: 2 / np.pi * np.cos(t)**2
                * function(CENTRE + RADIUS * np.sin(t)), ends[0], ends[1],
                epsabs=1e-13)[0]


def true_weight(window):
    a, b = window
    return (PEAK_WEIGHT * (a <= PEAK <= b)
            + (1 - PEAK_WEIGHT) * continuum_average(lambda w: 1.0, a, b))


def proven_positive(coefficients, left, right):
    """Exact rational proof that a polynomial is positive on [left, right]."""
    start, width = Fraction(left), Fraction(right) - Fraction(left)
    local = []
    for c in reversed(coefficients):
        shifted = [start * v for v in local] + [Fraction(0)]
        for k, v in enumerate(local):
            shifted[k + 1] += width * v
        shifted[0] += Fraction(c)
        local = shifted
    n = len(local) - 1
    bernstein = [sum(Fraction(comb(i, k), comb(n, k)) * local[k]
                     for k in range(i + 1)) for i in range(n + 1)]
    scale = lcm(*[b.denominator for b in bernstein])
    pieces = [[int(b * scale) for b in bernstein]]
    while pieces:
        row = pieces.pop()
        if min(row) > 0:
            continue
        if row[0] <= 0 or row[-1] <= 0:
            return False
        first, second = [], []
        for k in range(n + 1):          # midpoint subdivision, common scale
            first.append(row[0] << (n - k))
            second.append(row[-1] << (n - k))
            row = [p + q for p, q in zip(row, row[1:])]
        pieces += [first, second[::-1]]
    return True


def make_regions(window, floor=0.0):
    """Pieces (x_left, x_right, indicator) covering all omega >= floor."""
    top = float(np.exp(-STEP * floor))
    low = float(np.exp(-STEP * window[1]))
    high = min(top, float(np.exp(-STEP * window[0])))
    parts = [(0.0, low, 0), (low, high, 1)]
    return parts + ([(high, top, 0)] if high < top else [])


def sample(regions, count):
    unit = np.sin(np.linspace(0, np.pi / 2, count))**2
    x = np.concatenate([l + (r - l) * unit for l, r, _ in regions])
    return x, np.repeat([float(v) for _, _, v in regions], count)


def solve_grid(x, value, data, eta):
    """Largest weight where value = 1, for spectra living on the points x."""
    rows = x[None, :]**np.arange(1, N + 1)[:, None] / eta[:, None]
    result = linprog(-value, A_ub=np.vstack([rows, -rows]),
                     b_ub=np.concatenate([data / eta + 1, 1 - data / eta]),
                     A_eq=np.ones((1, len(x))), b_eq=[1.0], method="highs")
    assert result.status == 0, result.message
    misfit = np.abs(rows @ result.x - data / eta).max()
    assert misfit < 1 + 1e-5 and result.x.min() > -1e-9
    assert abs(result.x.sum() - 1) < 1e-6
    return result


def upper_bound(regions, data, eta):
    x, value = sample(regions, 300)
    dense_x, dense_value = sample(regions, 4000)
    for _ in range(5):
        result = solve_grid(x, value, data, eta)
        spectrum = (x, value, result.x)
        m = result.ineqlin.marginals
        y = np.concatenate([-result.eqlin.marginals, (m[N:] - m[:N]) / eta])
        slack = polyval(dense_x, y) - dense_value
        mid = slack[1:-1]
        dips = 1 + np.flatnonzero((mid < slack[:-2]) & (mid <= slack[2:])
                                  & (mid < -1e-7))
        if len(dips) == 0:
            break
        x = np.concatenate([x, dense_x[dips]])
        value = np.concatenate([value, dense_value[dips]])
    shortfall, margin = max(0.0, -slack.min()), 1e-6
    while True:                          # raise P until positivity is proved
        trial = y.copy()
        trial[0] += shortfall + margin
        if all(proven_positive([Fraction(float(trial[0])) - v]
                               + [float(c) for c in trial[1:]], l, r)
               for l, r, v in regions):
            break
        margin *= 4
        assert margin < 0.01
    outer = trial[0] + trial[1:] @ data + eta @ np.abs(trial[1:])
    inner = -result.fun
    # allowance: solver tolerance below, finite frequency grid above
    assert -1e-6 <= outer - inner <= 1e-3, (outer, inner)
    return outer, inner, trial, spectrum


def bounds(window, data, eta, floor=0.0):
    regions = make_regions(window, floor)
    above = upper_bound(regions, data, eta)
    below = upper_bound([(l, r, 1 - v) for l, r, v in regions], data, eta)
    return max(0.0, 1 - below[0]), min(1.0, above[0]), below, above


def merged_atoms(spectrum):
    """Join neighbouring grid points that represent one delta peak."""
    groups = []
    for x, v, p in sorted(zip(*spectrum)):
        if p < 1e-6:
            continue
        if groups and groups[-1][1] == v and x - groups[-1][0] < 0.01:
            old = groups[-1]
            total = old[2] + p
            groups[-1] = ((old[0] * old[2] + x * p) / total, v, total)
        else:
            groups.append((x, v, p))
    return [(-np.log(x) / STEP if x > 0 else np.inf, p)
            for x, v, p in reversed(groups)]


# Model correlation function: closed form against direct quadrature.
exact = (PEAK_WEIGHT * np.exp(-PEAK * tau) + (1 - PEAK_WEIGHT)
         * np.exp(-CENTRE * tau) * 2 * iv(1, RADIUS * tau) / (RADIUS * tau))
direct = np.array([PEAK_WEIGHT * np.exp(-PEAK * t) + (1 - PEAK_WEIGHT)
                   * continuum_average(lambda w: np.exp(-t * w)) for t in tau])
assert np.max(np.abs(exact - direct)) < 1e-11

# Correlated synthetic data and a joint error box.
rng = np.random.default_rng(2718)
covariance = SIGMA**2 * np.exp(-np.abs(tau[:, None] - tau) / CORRELATION_TIME)
factor = np.linalg.cholesky(covariance)
data = exact + factor @ rng.standard_normal(N)
z_box = norm.ppf(1 - ALPHA / (2 * N))
eta = np.full(N, z_box * SIGMA)
assert np.all(np.abs(data - exact) < eta)

print(f"peak: energy {PEAK:.2f} E, weight {PEAK_WEIGHT:.2f}")
print(f"continuum: {CENTRE-RADIUS:.2f} to {CENTRE+RADIUS:.2f} E,"
      f" weight {1-PEAK_WEIGHT:.2f}")
print(f"times: {N}, spacing {STEP:.2f} 1/E, last {tau[-1]:.2f} 1/E")
print(f"sigma {SIGMA:.1e}, noise correlation time {CORRELATION_TIME:.1f} 1/E")
print(f"box factor z {z_box:.4f}, half-width eta {eta[0]:.4e}")
for j in (0, 4, 9, 19):
    print(f"tau {tau[j]:.1f} 1/E: exact G {exact[j]:.6f}, data {data[j]:.6f}")

# Certified bounds for several windows.
windows = {"gap": (0.0, 0.5), "peak": (0.5, 1.75), "narrow peak": (0.9, 1.1),
           "continuum": (2.0, 6.0), "slice": (3.5, 4.5)}
answers = {}
for name, window in windows.items():
    answers[name] = bounds(window, data, eta)
    low, high = answers[name][:2]
    truth = true_weight(window)
    assert low <= truth <= high
    print(f"{name} [{window[0]},{window[1]}] E: lower {low:.5f},"
          f" true {truth:.5f}, upper {high:.5f}")

low, high, below, above = answers["peak"]
y = above[2]
print(f"peak upper: inner {above[1]:.6f}, certified {above[0]:.6f}")
print(f"peak lower: certified {1-below[0]:.6f}, inner {1-below[1]:.6f}")
print(f"upper certificate: y0 {y[0]:.5f}, data term {y[1:] @ data:.5f}")
print(f"  error penalty {eta @ np.abs(y[1:]):.5f},"
      f" largest |y_j| {np.abs(y[1:]).max():.2f}")
for label, side in (("max", above), ("min", below)):
    for omega, weight in merged_atoms(side[3]):
        print(f"{label}-weight spectrum: omega {omega:.3f} E,"
              f" weight {weight:.5f}")

# A coarse frequency grid underestimates the largest allowed weight.
omega_grid = np.arange(0, 20.01, 0.25)
inside = ((omega_grid >= 0.5) & (omega_grid <= 1.75)).astype(float)
coarse = -solve_grid(np.exp(-STEP * omega_grid), inside, data, eta).fun
assert coarse < above[1] - 1e-6
print(f"coarse grid (0.25 E) peak maximum {coarse:.6f}")

# Gap window: one-exponential bound and an explicit allowed in-gap peak.
single = np.exp(0.5 * tau) * (data + eta)
assert answers["gap"][3][1] <= single.min() + 1e-6
print(f"one-exponential gap bound {single.min():.5f}"
      f" at tau {tau[single.argmin()]:.1f} 1/E")
difference = np.exp(-0.25 * tau) - exact
assert np.all(difference > 0)
ingap = np.min((data + eta - exact) / difference)
mixture = (1 - ingap) * exact + ingap * np.exp(-0.25 * tau)
assert np.all(np.abs(mixture - data) <= eta * (1 + 1e-9))
assert 0 < ingap <= answers["gap"][1]
print(f"allowed admixture at 0.25 E: weight {ingap:.6f}")

# Prior knowledge of a gap cannot loosen the bounds.
known = bounds(windows["peak"], data, eta, floor=0.8)
assert known[0] >= low - 1e-3 and known[1] <= high + 1e-3
assert known[0] <= true_weight(windows["peak"]) <= known[1]
print(f"peak, no weight below 0.8 E: {known[0]:.5f} to {known[1]:.5f}")

# Nested error boxes around the exact correlation function.
previous = (0.0, 1.0)
for sigma in (1e-3, 1e-4, 1e-5):
    now = bounds(windows["peak"], exact, np.full(N, z_box * sigma))[:2]
    assert now[0] >= previous[0] - 1e-3 and now[1] <= previous[1] + 1e-3
    assert now[0] <= true_weight(windows["peak"]) <= now[1]
    print(f"centred box, sigma {sigma:.0e}: {now[0]:.5f} to {now[1]:.5f},"
          f" width {now[1]-now[0]:.5f}")
    previous = now

# Fresh data: joint box coverage and reuse of the fixed pilot certificates.
samples = 20000
fresh = exact + rng.standard_normal((samples, N)) @ factor.T
box_coverage = np.mean(np.all(np.abs(fresh - exact) <= eta, axis=1))
z_pilot = norm.ppf(1 - ALPHA / 2)
estimates, errors = [], []
for certificate in (below[2], above[2]):
    estimate = certificate[0] + fresh @ certificate[1:]
    error = np.sqrt(certificate[1:] @ covariance @ certificate[1:])
    assert abs(estimate.std() / error - 1) < 0.03
    estimates.append(estimate)
    errors.append(error)
pilot_low = 1 - estimates[0] - z_pilot * errors[0]
pilot_high = estimates[1] + z_pilot * errors[1]
target = true_weight(windows["peak"])
pilot_coverage = np.mean((pilot_low <= target) & (target <= pilot_high))
sampling_allowance = 3 * np.sqrt(ALPHA * (1 - ALPHA) / samples)
assert box_coverage >= 1 - ALPHA - sampling_allowance
assert pilot_coverage >= 1 - ALPHA - sampling_allowance
print(f"fresh data sets {samples}: box coverage {box_coverage:.4f}")
print(f"pilot certificates: coverage {pilot_coverage:.4f}, z {z_pilot:.4f}")
print(f"pilot standard errors: lower {errors[0]:.5f}, upper {errors[1]:.5f}")
print(f"mean pilot bounds {pilot_low.mean():.5f} to {pilot_high.mean():.5f}")
print("all assertions hold")
```

Printed output:

```
peak: energy 1.00 E, weight 0.60
continuum: 2.50 to 5.50 E, weight 0.40
times: 20, spacing 0.30 1/E, last 6.00 1/E
sigma 1.0e-04, noise correlation time 1.0 1/E
box factor z 3.4808, half-width eta 3.4808e-04
tau 0.3 1/E: exact G 0.568044, data 0.568076
tau 1.5 1/E: exact G 0.135644, data 0.135609
tau 3.0 1/E: exact G 0.029889, data 0.029658
tau 6.0 1/E: exact G 0.001487, data 0.001488
gap [0.0,0.5] E: lower 0.00000, true 0.00000, upper 0.01119
peak [0.5,1.75] E: lower 0.54248, true 0.60000, upper 0.66399
narrow peak [0.9,1.1] E: lower 0.00000, true 0.60000, upper 0.62972
continuum [2.0,6.0] E: lower 0.27205, true 0.40000, upper 0.43929
slice [3.5,4.5] E: lower 0.00000, true 0.16657, upper 0.39689
peak upper: inner 0.663988, certified 0.663989
peak lower: certified 0.542476, inner 0.542477
upper certificate: y0 0.75798, data term -0.13417
  error penalty 0.04019, largest |y_j| 50.09
max-weight spectrum: omega 0.973 E, weight 0.54248
max-weight spectrum: omega 1.750 E, weight 0.12151
max-weight spectrum: omega 4.366 E, weight 0.33601
min-weight spectrum: omega 0.973 E, weight 0.54248
min-weight spectrum: omega 1.750 E, weight 0.12151
min-weight spectrum: omega 4.366 E, weight 0.33601
coarse grid (0.25 E) peak maximum 0.657644
one-exponential gap bound 0.03687 at tau 6.0 1/E
allowed admixture at 0.25 E: weight 0.000263
peak, no weight below 0.8 E: 0.54248 to 0.66399
centred box, sigma 1e-03: 0.29146 to 0.82100, width 0.52954
centred box, sigma 1e-04: 0.52646 to 0.67312, width 0.14665
centred box, sigma 1e-05: 0.58233 to 0.63108, width 0.04875
fresh data sets 20000: box coverage 0.9928
pilot certificates: coverage 1.0000, z 2.5758
pilot standard errors: lower 0.00984, upper 0.00576
mean pilot bounds 0.55456 to 0.65054
all assertions hold
```
